# Lateral Decay Length in a Double-Gated Film with Anisotropic Permittivity: test program

```python
"""
Result under test: in a film of thickness t with gates directly on both faces,
a lateral potential disturbance decays as exp(-x/lam), where
    lam = (t/pi) * sqrt(eps_par/eps_perp).
eps_par, eps_perp: relative permittivity along and across the film.
psi: potential minus its long-channel value (V); x along, z across the film (nm).
The formula is compared with finite-difference solutions of Gauss's law.
Further tests cover finite insulators, mobile electrons and barrier lowering.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import trapezoid
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.sparse import diags, identity, kron
from scipy.sparse.linalg import spsolve

# Rough, round parameters of a layered-semiconductor double-gated transistor
t_film = 8.0            # nm
eps_par, eps_perp = 16.0, 7.0
gate_length = 25.0      # nm
psi_source = 0.4        # V
drain_bias = 0.4        # V
psi_drain = psi_source + drain_bias
t_ins, eps_ins = 2.0, 20.0
temperature, hot_temperature = 300.0, 360.0
contact_density = 1e19  # cm^-3
on_sheet_density = 1e12  # cm^-2
mass_par, mass_perp = 0.5, 0.7   # units of the free-electron mass
band_gap = 1.3          # eV
ins_barrier, ins_mass = 2.0, 0.2  # eV, free-electron masses

q, hbar, m_e = const.e, const.hbar, const.m_e
thermal_voltage = const.k * temperature / q
intervals_z = 40
step = t_film / intervals_z
middle = intervals_z // 2 - 1


def decay_formula(e_par, e_perp):
    return t_film / np.pi * np.sqrt(e_par / e_perp)


def second_difference(n):
    return diags([np.ones(n - 1), -2 * np.ones(n), np.ones(n - 1)],
                 [-1, 0, 1]) / step**2


def solve_film(e_par, e_perp, length, left, right, density=0.0, psi_ref=0.0):
    """Excess potential at interior nodes; density (cm^-3) is that at psi_ref."""
    nx, nz = int(round(length / step)) - 1, intervals_z - 1
    operator = (e_par * kron(second_difference(nx), identity(nz))
                + e_perp * kron(identity(nx), second_difference(nz))).tocsc()
    boundary = np.zeros((nx, nz))
    boundary[0] += e_par * left / step**2
    boundary[-1] += e_par * right / step**2
    boundary = boundary.ravel()
    psi = spsolve(operator, -boundary)
    if density > 0:
        strength = q * density * 1e6 / const.epsilon_0 * 1e-18  # V/nm^2
        background = strength * np.exp(-psi_ref / thermal_voltage)
        for _ in range(60):
            charge = strength * np.exp((psi - psi_ref) / thermal_voltage)
            residual = operator @ psi + boundary - charge + background
            jacobian = (operator - diags(charge / thermal_voltage)).tocsc()
            change = spsolve(jacobian, -residual)
            psi = psi + change
            if np.max(np.abs(change)) < 1e-12:
                break
        else:
            raise RuntimeError("Newton iteration did not converge")
    return psi.reshape(nx, nz)


def measured_decay(psi, column):
    first, last = int(round(16 / step)) - 1, int(round(20 / step)) - 1
    distance = (last - first) * step
    return distance / np.log(psi[first, column] / psi[last, column])


# Decay length for several anisotropies, from a uniform contact potential
long_film = 48.0
fd_lengths = {}
for pair in [(eps_par, eps_perp), (7.0, 7.0), (4.0, 9.0)]:
    solution = solve_film(*pair, long_film, 1.0, 0.0)
    fd_lengths[pair] = measured_decay(solution, middle)
    # discretization error is below 0.1 percent
    assert abs(fd_lengths[pair] / decay_formula(*pair) - 1) < 2e-3
lam = decay_formula(eps_par, eps_perp)
lam_iso = decay_formula(1.0, 1.0)

# Contact data odd about the midplane excite only the shorter, even-n modes
odd_data = np.sign(intervals_z // 2 - np.arange(1, intervals_z))
odd_solution = solve_film(eps_par, eps_perp, long_film, odd_data, 0.0)
odd_length = measured_decay(odd_solution, intervals_z // 4 - 1)
assert abs(odd_length / (lam / 2) - 1) < 3e-3

# Midplane profile and field at a uniform contact
unit_solution = solve_film(eps_par, eps_perp, long_film, 1.0, 0.0)[:, middle]
x_nodes = step * np.arange(1, len(unit_solution) + 1)
closed_profile = 2 / np.pi * np.arctan(1 / np.sinh(x_nodes / lam))
assert np.max(np.abs(unit_solution - closed_profile)) < 2e-3
fd_slope = (3 - 4 * unit_solution[0] + unit_solution[1]) / (2 * step)
assert abs(fd_slope / (2 / (np.pi * lam)) - 1) < 1e-2
contact_field = 2 * psi_drain / (np.pi * lam)   # V/nm


# Barrier lowering between source and drain
def minimum_formula(length_scale, drain_value):
    return (8 / np.pi * np.sqrt(psi_source * drain_value)
            * np.exp(-gate_length / (2 * length_scale)))


def channel_midline(e_par, e_perp, drain_value, density=0.0):
    return solve_film(e_par, e_perp, gate_length, psi_source, drain_value,
                      density, psi_source)[:, middle]


dibl = {}
for name, pair, scale in [("aniso", (eps_par, eps_perp), lam),
                          ("iso", (eps_perp, eps_perp), lam_iso)]:
    fd_low = channel_midline(*pair, psi_source).min()
    fd_high = channel_midline(*pair, psi_drain).min()
    low = minimum_formula(scale, psi_source)
    high = minimum_formula(scale, psi_drain)
    assert abs(fd_low / low - 1) < 1e-2 and abs(fd_high / high - 1) < 1e-2
    fd_dibl = (fd_high - fd_low) / drain_bias
    dibl[name] = ((high - low) / drain_bias, fd_dibl, low, high, fd_low, fd_high)
    assert abs(fd_dibl / dibl[name][0] - 1) < 2e-2
biased = channel_midline(eps_par, eps_perp, psi_drain)
x_min = gate_length / 2 - lam / 2 * np.log(psi_drain / psi_source)
x_min_fd = step * (np.argmin(biased) + 1)
assert abs(x_min_fd - x_min) < step


# Finite insulator: finite-element eigenvalue against the matching equation
def stack_decay_fem(thickness):
    sizes = np.r_[np.full(40, thickness / 40), np.full(300, t_film / 300),
                  np.full(40, thickness / 40)]
    across = np.r_[np.full(40, eps_ins), np.full(300, eps_perp),
                   np.full(40, eps_ins)]
    along = np.r_[np.full(40, eps_ins), np.full(300, eps_par),
                  np.full(40, eps_ins)]
    n = len(sizes) + 1
    stiffness, weight = np.zeros((n, n)), np.zeros((n, n))
    for i, size in enumerate(sizes):
        block = slice(i, i + 2)
        stiffness[block, block] += across[i] / size * np.array([[1, -1], [-1, 1]])
        weight[block, block] += along[i] * size / 6 * np.array([[2, 1], [1, 2]])
    lowest = eigh(stiffness[1:-1, 1:-1], weight[1:-1, 1:-1],
                  eigvals_only=True, subset_by_index=[0, 0])[0]
    return 1 / np.sqrt(lowest)


def matching(length_scale):
    ratio = np.sqrt(eps_par / eps_perp)
    return (np.sqrt(eps_par * eps_perp)
            * np.tan(ratio * t_film / (2 * length_scale))
            * np.tan(t_ins / length_scale) - eps_ins)


lam_stack = brentq(matching, lam * (1 + 1e-9), 10 * lam)
lam_stack_fem = stack_decay_fem(t_ins)
assert abs(lam_stack / lam_stack_fem - 1) < 1e-4
thin_layer = 0.05
thin_shift = lam * 2 * thin_layer * eps_perp / (eps_ins * t_film)
assert abs((stack_decay_fem(thin_layer) - lam) / thin_shift - 1) < 1e-2
lam_thin_rule = lam * (1 + 2 * t_ins * eps_perp / (eps_ins * t_film))
exponential_growth = np.exp(gate_length / 2 * (1 / lam - 1 / lam_stack))

# Mobile electrons: off-state tail, off-state amplitude, and screened on state
spilled = solve_film(eps_par, eps_perp, long_film, psi_source, 0.0,
                     contact_density, psi_source)
lam_spilled = measured_decay(spilled, middle)
assert abs(lam_spilled / lam - 1) < 2e-3
min_spilled = channel_midline(eps_par, eps_perp, psi_source,
                              contact_density).min()
on_density = on_sheet_density / (t_film * 1e-7)   # cm^-3
debye = 1e9 * np.sqrt(const.epsilon_0 * eps_par * thermal_voltage
                      / (q * on_density * 1e6))
lam_screened = 1 / np.sqrt(1 / lam**2 + 1 / debye**2)
on_solution = solve_film(eps_par, eps_perp, long_film, 1e-3, 0.0, on_density, 0.0)
lam_screened_fd = measured_decay(on_solution, middle)
assert abs(lam_screened_fd / lam_screened - 1) < 3e-3
states_density = (2 * (m_e * const.k * temperature / (2 * np.pi * hbar**2))**1.5
                  * mass_par * np.sqrt(mass_perp) * 1e-6)

# WKB estimate of source-drain tunnelling relative to current over the barrier
x_fine = np.linspace(0, gate_length, 5001)
x_channel = step * np.arange(len(biased) + 2)
band_edge = -np.interp(x_fine, x_channel, np.r_[psi_source, biased, psi_drain])
barrier_top = band_edge.max()
energies = np.linspace(-psi_source, barrier_top, 801)
transmission = []
for energy in energies:
    height = np.maximum(band_edge - energy, 0) * q
    action = trapezoid(np.sqrt(2 * mass_par * m_e * height), x_fine * 1e-9) / hbar
    transmission.append(1 / (1 + np.exp(2 * action)))
tunnel_ratio = trapezoid(np.array(transmission)
                         * np.exp((barrier_top - energies) / thermal_voltage),
                         energies) / thermal_voltage

# Other neglected effects
confinement = (hbar * np.pi / (t_film * 1e-9))**2 / (2 * mass_perp * m_e * q)
ins_field = psi_drain / t_ins
mean_barrier = (ins_barrier - psi_drain / 2) * q
ins_transmission = np.exp(-2 * t_ins * 1e-9
                          * np.sqrt(2 * ins_mass * m_e * mean_barrier) / hbar)
barrier = psi_source + barrier_top
hot_factor = np.exp(barrier * q / const.k * (1 / temperature - 1 / hot_temperature))

print(f"Film thickness: {t_film:.1f} nm; gate length: {gate_length:.1f} nm")
print(f"Relative permittivity along, across: {eps_par:.1f}, {eps_perp:.1f}")
print(f"Source excess, drain excess: {psi_source:.2f}, {psi_drain:.2f} V")
print(f"Drain bias: {drain_bias:.2f} V; temperature: {temperature:.0f} K")
print(f"Square root of permittivity ratio: {np.sqrt(eps_par/eps_perp):.4f}")
print(f"Decay length, formula: {lam:.4f} nm = {lam*1e-9:.4e} m")
print(f"Decay length, finite differences: {fd_lengths[(eps_par, eps_perp)]:.4f} nm")
print(f"Isotropic decay length, formula: {lam_iso:.4f} nm")
print(f"Isotropic decay length, finite differences: {fd_lengths[(7.0, 7.0)]:.4f} nm")
print(f"Ratio 4/9 decay length, formula: {decay_formula(4, 9):.4f} nm")
print(f"Ratio 4/9 decay length, finite diff.: {fd_lengths[(4.0, 9.0)]:.4f} nm")
print(f"Odd-data decay length, formula: {lam/2:.4f} nm")
print(f"Odd-data decay length, finite differences: {odd_length:.4f} nm")
print(f"Gate length / decay length: {gate_length/lam:.3f}")
print(f"Gate length / isotropic decay length: {gate_length/lam_iso:.3f}")
for name, label in [("aniso", "Anisotropic"), ("iso", "Isotropic")]:
    d = dibl[name]
    print(f"{label} minimum, zero bias, formula: {d[2]*1e3:.2f} mV")
    print(f"{label} minimum, zero bias, finite diff.: {d[4]*1e3:.2f} mV")
    print(f"{label} minimum, drain biased, formula: {d[3]*1e3:.2f} mV")
    print(f"{label} minimum, drain biased, finite diff.: {d[5]*1e3:.2f} mV")
    print(f"{label} barrier lowering, formula: {d[0]*1e3:.2f} mV/V")
    print(f"{label} barrier lowering, finite diff.: {d[1]*1e3:.2f} mV/V")
print(f"Minimum position, formula: {x_min:.2f} nm; grid: {x_min_fd:.1f} nm")
print(f"Insulator thickness: {t_ins:.1f} nm; permittivity: {eps_ins:.1f}")
print(f"Decay length with insulator, matching: {lam_stack:.4f} nm")
print(f"Decay length with insulator, finite elements: {lam_stack_fem:.4f} nm")
print(f"Decay length with insulator, thin-layer rule: {lam_thin_rule:.4f} nm")
print(f"Insulator increase of decay length: {100*(lam_stack/lam-1):.1f} percent")
print(f"Insulator growth of exp(-L/2lam): factor {exponential_growth:.3f}")
print(f"Insulator field, upper estimate: {10*ins_field:.2f} MV/cm")
print(f"Insulator barrier: {ins_barrier:.1f} eV; mass: {ins_mass:.1f} m_e")
print(f"Insulator WKB transmission: {ins_transmission:.2e}")
print(f"Contact electron density: {contact_density:.2e} cm^-3")
print(f"Effective density of states, one valley: {states_density:.2e} cm^-3")
print(f"Contact density / density of states: {contact_density/states_density:.2f}")
print(f"Tail decay length with spilled electrons: {lam_spilled:.4f} nm")
print(f"Zero-bias minimum with spilled electrons: {min_spilled*1e3:.2f} mV")
print(f"On-state sheet density: {on_sheet_density:.1e} cm^-2")
print(f"On-state screening length: {debye:.3f} nm")
print(f"On-state decay length, formula: {lam_screened:.4f} nm")
print(f"On-state decay length, finite diff.: {lam_screened_fd:.4f} nm")
print(f"Masses along, across: {mass_par:.1f}, {mass_perp:.1f} m_e")
print(f"Source-drain tunnelling / over-barrier current: {tunnel_ratio:.3f}")
print(f"Confinement energy: {confinement*1e3:.2f} meV")
print(f"Midplane field at drain: {10*contact_field:.3f} MV/cm")
print(f"Band gap: {band_gap:.2f} eV; drain band bending: {psi_drain:.2f} eV")
print(f"Source barrier under drain bias: {barrier:.4f} eV")
print(f"Boltzmann factor gain at {hot_temperature:.0f} K: {hot_factor:.2f}")
print("verified")
```

Running it gives:

```
Film thickness: 8.0 nm; gate length: 25.0 nm
Relative permittivity along, across: 16.0, 7.0
Source excess, drain excess: 0.40, 0.80 V
Drain bias: 0.40 V; temperature: 300 K
Square root of permittivity ratio: 1.5119
Decay length, formula: 3.8499 nm = 3.8499e-09 m
Decay length, finite differences: 3.8516 nm
Isotropic decay length, formula: 2.5465 nm
Isotropic decay length, finite differences: 2.5478 nm
Ratio 4/9 decay length, formula: 1.6977 nm
Ratio 4/9 decay length, finite diff.: 1.6991 nm
Odd-data decay length, formula: 1.9250 nm
Odd-data decay length, finite differences: 1.9278 nm
Gate length / decay length: 6.494
Gate length / isotropic decay length: 9.817
Anisotropic minimum, zero bias, formula: 39.62 mV
Anisotropic minimum, zero bias, finite diff.: 39.58 mV
Anisotropic minimum, drain biased, formula: 56.03 mV
Anisotropic minimum, drain biased, finite diff.: 55.93 mV
Anisotropic barrier lowering, formula: 41.03 mV/V
Anisotropic barrier lowering, finite diff.: 40.88 mV/V
Isotropic minimum, zero bias, formula: 7.52 mV
Isotropic minimum, zero bias, finite diff.: 7.54 mV
Isotropic minimum, drain biased, formula: 10.63 mV
Isotropic minimum, drain biased, finite diff.: 10.65 mV
Isotropic barrier lowering, formula: 7.79 mV/V
Isotropic barrier lowering, finite diff.: 7.79 mV/V
Minimum position, formula: 11.17 nm; grid: 11.2 nm
Insulator thickness: 2.0 nm; permittivity: 20.0
Decay length with insulator, matching: 4.5562 nm
Decay length with insulator, finite elements: 4.5562 nm
Decay length with insulator, thin-layer rule: 4.5236 nm
Insulator increase of decay length: 18.3 percent
Insulator growth of exp(-L/2lam): factor 1.654
Insulator field, upper estimate: 4.00 MV/cm
Insulator barrier: 2.0 eV; mass: 0.2 m_e
Insulator WKB transmission: 9.24e-06
Contact electron density: 1.00e+19 cm^-3
Effective density of states, one valley: 1.05e+19 cm^-3
Contact density / density of states: 0.95
Tail decay length with spilled electrons: 3.8516 nm
Zero-bias minimum with spilled electrons: 39.46 mV
On-state sheet density: 1.0e+12 cm^-2
On-state screening length: 4.276 nm
On-state decay length, formula: 2.8612 nm
On-state decay length, finite diff.: 2.8625 nm
Masses along, across: 0.5, 0.7 m_e
Source-drain tunnelling / over-barrier current: 0.125
Confinement energy: 8.39 meV
Midplane field at drain: 1.323 MV/cm
Band gap: 1.30 eV; drain band bending: 0.80 eV
Source barrier under drain bias: 0.3441 eV
Boltzmann factor gain at 360 K: 9.19
verified
```
